# Phase-coherence length from the low-field curvature of weak localization: a program that tests the result

```python
"""
Result under test: low-field Hikami-Larkin-Nagaoka (HLN) magnetoconductivity
without spin-orbit scattering, unit valley prefactor:
    dsigma(B) = G0*F(x),  F(x) = digamma(1/2+x) - ln(x),  x = Bphi/B
    dsigma -> C*B^2,      C = e^4 L^4/(3 pi^2 hbar^3)
    L = (3 pi^2 hbar^3 C/e^4)^(1/4)
G0 = e^2/(2 pi^2 hbar); Bphi = hbar/(4 e L^2); L = phase-coherence length.
SI units inside; 1 S/T^2 equals 1 uS/mT^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import digamma, ai_zeros

e, hbar, h = const.e, const.hbar, const.h
kB, m0 = const.k, const.m_e
muB = const.physical_constants["Bohr magneton"][0]
bohr = const.physical_constants["Bohr radius"][0]
G0 = e**2 / (2 * np.pi**2 * hbar)


def F(x):
    return digamma(0.5 + x) - np.log(x)


def phase_field(length):
    return hbar / (4 * e * length**2)


def length_from_coefficient(C):
    return (3 * np.pi**2 * hbar**3 * C / e**4) ** 0.25


# --- Test: charge-2e particle on a lattice with flux 1/q per plaquette -------
def lattice_F(q, x_values):
    """4*pi*(zero-field minus in-field resolvent trace per site)."""
    flux_phase = 2 * np.pi / q               # 2eB a^2/hbar, a = lattice constant
    site = np.arange(q)
    H = np.diag(4 - 2 * np.cos(flux_phase * site))
    H[site, (site + 1) % q] -= 1
    H[(site + 1) % q, site] -= 1
    levels = np.linalg.eigvalsh(H)
    band = 2 - 2 * np.cos(2 * np.pi * site / q)
    free = band[:, None] + band[None, :]
    values = []
    for x in x_values:
        inverse_L2 = 2 * flux_phase * x
        in_field = np.mean(1 / (levels + inverse_L2))
        no_field = np.mean(1 / (free + inverse_L2))
        values.append(4 * np.pi * (no_field - in_field))
    return np.array(values), levels[:3] / flux_phase


x_test = np.array([0.5, 1.0, 2.0])
coarse, _ = lattice_F(600, x_test)
fine, low_levels = lattice_F(1200, x_test)
lattice = 2 * fine - coarse                 # removes error linear in 1/q
lattice_error = np.max(np.abs(lattice / F(x_test) - 1))
assert np.allclose(low_levels, [1, 3, 5], rtol=0.01)
assert lattice_error < 3e-3                 # remaining error is second order in 1/q

# --- Tests: integral form, expansion coefficients, two-sided bound -----------
mp.mp.dps = 30


def F_mp(x):
    return mp.digamma(mp.mpf(1) / 2 + x) - mp.log(x)


for x in (mp.mpf("0.7"), mp.mpf(3)):
    integral = mp.quad(lambda t: mp.exp(-x * t) * (1 / t - 1 / (2 * mp.sinh(t / 2))),
                       [0, 1, 10, 60, 200])
    assert abs(integral - F_mp(x)) < mp.mpf("1e-10")
x_big = mp.mpf(1000)
second = F_mp(x_big) * x_big**2
fourth = (F_mp(mp.mpf(100)) - 1 / (24 * mp.mpf(100)**2)) * mp.mpf(100)**4
assert abs(second - mp.mpf(1) / 24) < 1e-7
assert abs(fourth + mp.mpf(7) / 960) < 1e-6
for x in np.geomspace(0.02, 100, 80):
    x = mp.mpf(float(x))
    upper = 1 / (24 * x**2)
    assert upper - 7 / (960 * x**4) < F_mp(x) < upper


# --- Test: explicit level sum in SI units, then recovery of a known length ---
def level_sum_dsigma(B, length, count=200000):
    n = np.arange(count)
    spacing = 4 * e * B / hbar               # spacing of q^2 levels
    density = 2 * e * B / h                  # states per area in each level
    cut = length**-2
    zero_field = np.log1p(spacing / (spacing * n + cut)) / (4 * np.pi)
    in_field = density / (spacing * (n + 0.5) + cut)
    return 2 * e**2 / (np.pi * hbar) * np.sum(zero_field - in_field)


recovery_error = 0.0
for known in (80e-9, 400e-9):
    B = 0.02 * phase_field(known)
    found = length_from_coefficient(level_sum_dsigma(B, known) / B**2)
    recovery_error = max(recovery_error, abs(found / known - 1))
assert recovery_error < 1e-4                 # quartic term shifts L by about 2e-5

# --- Worked example: n-channel InP inversion layer, rough typical values -----
C = 0.010                                    # S/T^2, the given coefficient
L = length_from_coefficient(C)
Bphi = phase_field(L)
C_atomic = C * (hbar / (e * bohr**2))**2 / (e**2 / hbar)
L_atomic = (3 * np.pi**2 * C_atomic) ** 0.25
assert abs(L_atomic * bohr / L - 1) < 1e-7
B_one_percent = Bphi * np.sqrt(0.01 * 40 / 7)
actual_loss = 1 - level_sum_dsigma(B_one_percent, L) / (C * B_one_percent**2)
assert 0.009 < actual_loss < 0.01

print("GIVEN AND RECOVERED")
print(f"Given quadratic coefficient C = {C:.3f} uS/mT^2")
print(f"G0 = e^2/(2 pi^2 hbar) = {G0*1e6:.3f} uS")
print(f"Phase-coherence length L = {L*1e9:.1f} nm")
print(f"Same length in atomic units = {L_atomic:.0f} bohr")
print(f"Phase field Bphi = {Bphi*1e3:.2f} mT")
print(f"L if C is 10 percent larger = {length_from_coefficient(1.1*C)*1e9:.1f} nm")
print(f"L if valley prefactor were 2 = {length_from_coefficient(C/2)*1e9:.1f} nm")
print(f"Field where quartic term is 1 percent = {B_one_percent*1e3:.2f} mT")
print(f"True shortfall below parabola there = {actual_loss*100:.3f} percent")
print("FIELD (mT): full HLN, quadratic, quadratic+quartic (uS)")
for B in (1e-3, 2e-3, 5e-3, Bphi):
    full = G0 * F(Bphi / B)
    assert abs(level_sum_dsigma(B, L) / full - 1) < 1e-6
    quadratic = C * B**2
    quartic = quadratic * (1 - 7 / 40 * (B / Bphi)**2)
    print(f"{B*1e3:.2f}: {full*1e6:.5f}, {quadratic*1e6:.5f}, {quartic*1e6:.5f}")

print("PARABOLA FITTED THROUGH ORIGIN, 40 EQUAL FIELD STEPS")
previous = L
for window in (0.25, 0.5, 1.0, 2.0):
    fields = np.linspace(0, window * Bphi, 41)[1:]
    data = np.array([level_sum_dsigma(B, L, 50000) for B in fields])
    C_fit = np.sum(fields**2 * data) / np.sum(fields**4)
    L_fit = length_from_coefficient(C_fit)
    assert L_fit < previous
    previous = L_fit
    print(f"Up to {window:.2f} Bphi: C = {C_fit:.5f} uS/mT^2, L = {L_fit*1e9:.1f} nm")

# --- Simple estimates of neglected effects -----------------------------------
density, mobility, mass = 1e16, 0.20, 0.08 * m0
temperature, g_factor = 10.0, 1.3
surface_field = 1.3e7                        # V/m, effective field in the well
kz = 0.25e9                                  # rms normal wave number, 1/m
rashba = 2e-20 * surface_field * e           # J m, from 2 e A^2
dresselhaus = 10e-30 * e                     # J m^3, from 10 eV A^3
sigma0 = density * e * mobility
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / mass
mean_free_path = hbar * kF * mobility / e
EF = (hbar * kF)**2 / (2 * mass)
B_elastic = hbar / (2 * e * mean_free_path**2)

# The elastic cutoff subtracts F(B_elastic/B) from F(Bphi/B). It misses the
# main effect of a finite mean free path, which is of first order in
# Bphi/B_elastic: a sum over straight flights with isotropic scattering lowers
# C by about 17 percent here, so the L that reproduces C is about 158 nm.
small_B = 0.02 * Bphi
numeric_cut = G0 * (F(Bphi / small_B) - F(B_elastic / small_B)) / small_B**2
assert abs(numeric_cut / (C * (1 - (Bphi / B_elastic)**2)) - 1) < 2e-4
Bphi_elastic = (24 * C / G0 + B_elastic**-2) ** -0.5
L_elastic = np.sqrt(hbar / (4 * e * Bphi_elastic))

# Spin relaxation rates from the precession vector averaged over directions.
# Adding them as plain rates overstates the effect, because spin rotation is
# tied to displacement. With that correlation kept, the same coefficients lower
# C by only about 1 percent and shift L by about 0.3 percent.
angle = 2 * np.pi * np.arange(360) / 360
kx, ky = kF * np.cos(angle), kF * np.sin(angle)
precession = 2 / hbar * np.array([
    rashba * ky - dresselhaus * kx * (kz**2 - ky**2),
    -rashba * kx + dresselhaus * ky * (kz**2 - kx**2),
    0 * kx])
correlation = precession @ precession.T / angle.size
rate_over_D = 2 / vF**2 * (np.trace(correlation) * np.eye(3) - correlation)
B_spin = hbar / (4 * e) * np.linalg.eigvalsh(rate_over_D)


def spin_coefficient(B_phase):
    triplet = 0.5 * np.sum((B_phase + B_spin)**-2)
    return G0 / 24 * (triplet - 0.5 * B_phase**-2)


Bphi_spin = brentq(lambda b: spin_coefficient(b) - C, 0.6 * Bphi, Bphi)
L_spin = np.sqrt(hbar / (4 * e * Bphi_spin))
# A uniform field overstates the subband gap, since the layer's own electrons
# screen it. Self-consistent gaps are roughly 25 to 51 meV, depending on the
# depletion charge; at low depletion charge the second subband is partly filled.
# The gap assertion below therefore doesn't establish single-subband occupation.
zeros = -ai_zeros(2)[0]
subband_gap = (zeros[1] - zeros[0]) * (
    (e * surface_field * hbar)**2 / (2 * mass)) ** (1 / 3)
assert mean_free_path < L / 3 and kF * mean_free_path > 5
assert subband_gap > EF and kB * temperature < 0.1 * EF

print("ROUGH InP INPUTS")
print(f"Density = {density*1e-4:.1e} cm^-2; mobility = {mobility*1e4:.0f} cm^2/Vs")
print(f"Mass = {mass/m0:.2f} m_e; temperature = {temperature:.0f} K; g = {g_factor:.1f}")
print(f"Effective field = {surface_field*1e-8:.2f} MV/cm; normal k = {kz*1e-9:.2f} nm^-1")
print(f"Rashba = {rashba/e*1e12:.2f} meV nm")
print(f"Dresselhaus = {dresselhaus/e*1e30:.0f} eV A^3")
print("SIMPLE ESTIMATES OF NEGLECTED EFFECTS")
print(f"Sheet conductivity = {sigma0*1e6:.0f} uS")
print(f"Mean free path = {mean_free_path*1e9:.1f} nm; kF*l = {kF*mean_free_path:.1f}")
print(f"Elastic field = {B_elastic*1e3:.0f} mT")
print(f"L with elastic cutoff only (misses main finite-path shift) = {L_elastic*1e9:.2f} nm (without: {L*1e9:.2f} nm)")
print("Spin-relaxation fields = " + ", ".join(f"{b*1e3:.3f}" for b in B_spin) + " mT")
print(f"L with spin relaxation, rate model (overstates shift) = {L_spin*1e9:.1f} nm")
print(f"Drude curvature / C = {sigma0*mobility**2/C:.1e}")
print(f"Next-order size G0/sigma0 = {G0/sigma0:.3f}")
print(f"Zeeman energy at Bphi / kT = {g_factor*muB*Bphi/(kB*temperature):.1e}")
print(f"Fermi energy = {EF/e*1e3:.1f} meV; kT = {kB*temperature/e*1e3:.2f} meV")
print(f"Triangular-well subband gap (overestimate) = {subband_gap/e*1e3:.0f} meV")
print("TEST DEVIATIONS")
print(f"Lattice trace against F, largest relative = {lattice_error:.1e}")
print(f"Recovery of known lengths, largest relative = {recovery_error:.1e}")
print(f"Computed x^-2 coefficient = {float(second):.7f}; 1/24 = {1/24:.7f}")
print(f"Computed x^-4 coefficient = {float(fourth):.7f}; -7/960 = {-7/960:.7f}")
print("ALL CHECKS PASSED")
```

Output:

```
GIVEN AND RECOVERED
Given quadratic coefficient C = 0.010 uS/mT^2
G0 = e^2/(2 pi^2 hbar) = 12.331 uS
Phase-coherence length L = 151.5 nm
Same length in atomic units = 2863 bohr
Phase field Bphi = 7.17 mT
L if C is 10 percent larger = 155.2 nm
L if valley prefactor were 2 = 127.4 nm
Field where quartic term is 1 percent = 1.71 mT
True shortfall below parabola there = 0.972 percent
FIELD (mT): full HLN, quadratic, quadratic+quartic (uS)
1.00: 0.00997, 0.01000, 0.00997
2.00: 0.03948, 0.04000, 0.03946
5.00: 0.23252, 0.25000, 0.22871
7.17: 0.44998, 0.51381, 0.42389
PARABOLA FITTED THROUGH ORIGIN, 40 EQUAL FIELD STEPS
Up to 0.25 Bphi: C = 0.00992 uS/mT^2, L = 151.2 nm
Up to 0.50 Bphi: C = 0.00971 uS/mT^2, L = 150.4 nm
Up to 1.00 Bphi: C = 0.00904 uS/mT^2, L = 147.7 nm
Up to 2.00 Bphi: C = 0.00750 uS/mT^2, L = 141.0 nm
ROUGH InP INPUTS
Density = 1.0e+12 cm^-2; mobility = 2000 cm^2/Vs
Mass = 0.08 m_e; temperature = 10 K; g = 1.3
Effective field = 0.13 MV/cm; normal k = 0.25 nm^-1
Rashba = 0.26 meV nm
Dresselhaus = 10 eV A^3
SIMPLE ESTIMATES OF NEGLECTED EFFECTS
Sheet conductivity = 320 uS
Mean free path = 33.0 nm; kF*l = 8.3
Elastic field = 302 mT
L with elastic cutoff only (misses main finite-path shift) = 151.54 nm (without: 151.51 nm)
Spin-relaxation fields = 0.049, 0.402, 0.452 mT
L with spin relaxation, rate model (overstates shift) = 156.6 nm
Drude curvature / C = 1.3e-03
Next-order size G0/sigma0 = 0.038
Zeeman energy at Bphi / kT = 6.3e-04
Fermi energy = 29.9 meV; kT = 0.86 meV
Triangular-well subband gap (overestimate) = 76 meV
TEST DEVIATIONS
Lattice trace against F, largest relative = 4.8e-06
Recovery of known lengths, largest relative = 1.8e-05
Computed x^-2 coefficient = 0.0416667; 1/24 = 0.0416667
Computed x^-4 coefficient = -0.0072913; -7/960 = -0.0072917
ALL CHECKS PASSED
```
